**Multipole emission rates tested against the full plane-wave amplitude**

The program tests the rate A = 8π(L+1) k^(2L+1) / (L[(2L+1)!!]²) · S/g for electric and magnetic 2^L-pole emission. Here k = ω/c is the photon wave number, S the line strength built with r^L Y_LM or its magnetic counterpart, and g the weight of the upper level. The independent side integrates the golden-rule rate over all photon directions, with the full plane wave and both the orbital and the spin current, for hydrogen orbitals. The program asserts agreement for E1, E2 and E3 decays to 1s, for the M2 and E3 parts of 3d5/2→2p1/2, for E1 in 3d5/2→2p3/2, and for M1 between the 2p fine-structure levels. It also asserts the photon mode count, the magnetic plane-wave kernel, the electric amplitude before the long-wavelength limit, the k² growth of the error, the absence of interference in the total rate, and the equal decay of the 3d5/2 sublevels. The output shows relative deviations between 1×10⁻⁵ and 6×10⁻⁵ for the three decays to 1s. The decay 3d5/2→2p1/2 comes out at 5.19×10⁻⁵ per second, against 6.47×10⁷ per second for the E1 decay to 2p3/2.

## Verification by program

```python
"""
Result under test (Hartree atomic units, c = 1/alpha, k = omega/c):
  A = 8 pi (L+1) k^(2L+1) / (L [(2L+1)!!]^2) * S / g_upper
S = sum over sublevels and M of |<lower| T_LM |upper>|^2, where
  electric: T = r^L Y_LM
  magnetic: T = (1/2c) grad(r^L Y_LM) . (2 l/(L+1) + g_s s),  g_s = 2.
The independent side is the golden rule with full plane waves,
  A = omega/(2 pi c^3) * integral over directions n of |F_transverse(n)|^2,
  F(n) = Fourier transform of the convection plus spin transition current.
States are hydrogen orbitals with n = l+1. Real harmonics replace complex
ones; sums over M do not depend on that choice.
"""
from functools import lru_cache
from math import comb, factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import spherical_jn

C0 = 1 / const.alpha
T_AU = const.physical_constants["atomic unit of time"][0]
GS = 2.0
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                       [[1, 0], [0, -1]]], dtype=complex)


@lru_cache(None)
def harmonic_functions(L):
    """Real solid harmonics r^L Y and their gradients, as functions."""
    x, y, z = sp.symbols("x y z", real=True)
    r2 = x**2 + y**2 + z**2
    out = []
    for m in range(L + 1):
        poly = sum(sp.Rational((-1)**q * comb(L, q) * comb(2*L - 2*q, L)
                               * factorial(L - 2*q),
                               2**L * factorial(L - 2*q - m))
                   * r2**q * z**(L - 2*q - m) for q in range((L - m)//2 + 1))
        norm = sqrt((1 if m == 0 else 2) * (2*L + 1) / (4*pi)
                    * factorial(L - m) / factorial(L + m))
        parts = sp.expand((x + sp.I*y)**m).as_real_imag()
        for part in parts[:1 if m == 0 else 2]:
            f = sp.expand(norm * part * poly)
            out.append(sp.lambdify((x, y, z), [f] + [sp.diff(f, v)
                                   for v in (x, y, z)], "numpy"))
    return out


def harmonics(L, pts):
    """Values (M, point) and gradients (M, component, point)."""
    zero = np.zeros(len(pts))
    data = np.array([[v + zero for v in f(*pts.T)]
                     for f in harmonic_functions(L)])
    return data[:, 0], data[:, 1:]


def sphere(nt):
    u, wu = np.polynomial.legendre.leggauss(nt)
    phi = 2*pi*(np.arange(2*nt) + 0.5)/(2*nt)
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    s = np.sqrt(1 - uu**2)
    n = np.stack([s*np.cos(pp), s*np.sin(pp), uu], axis=-1).reshape(-1, 3)
    return n, np.repeat(wu*pi/nt, 2*nt)


DIRS, WDIR = sphere(8)


class Pair:
    """Orbitals N r^l Y exp(-r/n); exponentials sit in the radial weight."""
    def __init__(self, li, lf):
        self.li, self.lf, self.ni, self.nf = li, lf, li + 1, lf + 1
        a = 1/self.ni + 1/self.nf
        x, wx = np.polynomial.laguerre.laggauss(24)
        ang, wang = sphere(12)
        self.pts = ((x/a)[:, None, None]*ang).reshape(-1, 3)
        self.w = ((wx*x**2/a**3)[:, None]*wang).ravel()
        self.r = np.linalg.norm(self.pts, axis=1)
        norm = [sqrt((2/(l + 1))**(2*l + 3)/factorial(2*l + 2))
                for l in (li, lf)]
        yi, gyi = harmonics(li, self.pts)
        yf, gyf = harmonics(lf, self.pts)
        self.up, self.low = norm[0]*yi, norm[1]*yf
        self.grad_low = norm[1]*(gyf - yf[:, None, :]
                                 * (self.pts/self.r[:, None]).T/self.nf)
        self.l_up = -1j*norm[0]*np.cross(self.pts[None],
                                         gyi.transpose(0, 2, 1))
        self.omega = 0.5*(1/self.nf**2 - 1/self.ni**2)


def level(l, j):
    """Columns spanning the level (l, j) in the orbital x spin basis."""
    n, w = sphere(8)
    y, gy = harmonics(l, n)
    ly = -1j*np.cross(n[None], gy.transpose(0, 2, 1))
    lmat = np.einsum("p,mp,npa->amn", w, y, ly)
    val, vec = np.linalg.eigh(sum(np.kron(lmat[a], SPIN[a])
                                  for a in range(3)))
    pick = abs(val - (j*(j + 1) - l*(l + 1) - 0.75)/2) < 1e-8
    assert pick.sum() == round(2*j + 1)
    return vec[:, pick]


def term(l):
    return np.eye(2*(2*l + 1), dtype=complex)


def current(p, k, uf, ui, gs=GS):
    """F(n) for all directions: (direction, component, lower, upper)."""
    phase = np.exp(-1j*k*DIRS @ p.pts.T)
    nd, nf, ni = len(DIRS), len(p.low), len(p.up)
    g = np.einsum("p,fap,ip->pafi", p.w, p.grad_low, p.up)
    orb = 1j*(phase @ g.reshape(len(p.w), -1)).reshape(nd, 3, nf, ni)
    d = np.einsum("p,fp,ip->pfi", p.w, p.low, p.up)
    rho = (phase @ d.reshape(len(p.w), -1)).reshape(nd, nf, ni)
    sxn = np.cross(SPIN.transpose(1, 2, 0)[None], DIRS[:, None, None, :])
    full = (np.einsum("dafi,st->dafsit", orb, np.eye(2))
            - 0.5j*k*gs*np.einsum("dfi,dsta->dafsit", rho, sxn))
    return uf.conj().T @ full.reshape(nd, 3, 2*nf, 2*ni) @ ui


def direct_rates(F, omega, c):
    """Plane-wave rate of every upper sublevel."""
    along = np.einsum("da,dafi->dfi", DIRS, F)
    Ft = F - DIRS[:, :, None, None]*along[:, None]
    return omega/(2*pi*c**3)*np.einsum("d,dafi->i", WDIR, abs(Ft)**2)


def vector_harmonics(kind, L, n):
    _, gy = harmonics(L, n)
    X = np.cross(n[None], gy.transpose(0, 2, 1))/sqrt(L*(L + 1))
    return X if kind == "M" else np.cross(n[None], X)


def channel_rate(F, kind, L, omega, c):
    """Part of the plane-wave rate carried by one multipole."""
    X = vector_harmonics(kind, L, DIRS)
    amp = np.einsum("d,mda,dafi->mfi", WDIR, X, F)
    return omega/(2*pi*c**3)*np.sum(abs(amp)**2)/F.shape[-1]


def strength(p, kind, L, uf, ui, c):
    y, gy = harmonics(L, p.pts)
    if kind == "E":
        q = np.einsum("p,fp,mp,ip->mfi", p.w, p.low, y, p.up, optimize=True)
        T = np.einsum("mfi,st->mfsit", q, np.eye(2))
    else:
        o = np.einsum("p,fp,map,ipa->mfi", p.w, p.low, gy, p.l_up,
                      optimize=True)
        v = np.einsum("p,fp,map,ip->mafi", p.w, p.low, gy, p.up,
                      optimize=True)
        T = (2/(L + 1)*np.einsum("mfi,st->mfsit", o, np.eye(2))
             + GS*np.einsum("mafi,ast->mfsit", v, SPIN))/(2*c)
    T = T.reshape(2*L + 1, 2*len(p.low), 2*len(p.up))
    return np.sum(abs(uf.conj().T @ T @ ui)**2)


def factor(L):
    dfact = int(np.prod(np.arange(1, 2*L + 2, 2)))
    return 8*pi*(L + 1)/(L*dfact**2)


def formula(L, k, S, g):
    return factor(L)*k**(2*L + 1)*S/g


def close(a, b, tol):
    assert abs(a/b - 1) < tol, (a, b, a/b - 1)


def show(label, value, unit=""):
    print(f"{label}: {value:.6g} {unit}".rstrip())


# Orthonormality of the scalar and vector harmonics.
for L in range(1, 5):
    y, _ = harmonics(L, DIRS)
    assert np.allclose((y*WDIR) @ y.T, np.eye(2*L + 1), atol=1e-12)
    for kind in "EM":
        X = vector_harmonics(kind, L, DIRS)
        gram = np.einsum("d,mda,nda->mn", WDIR, X, X)
        assert np.allclose(gram, np.eye(2*L + 1), atol=1e-12)

# Mode count: explicit sum over box modes (c = 1, box side 2 pi) for a
# constant current along z, with a Gaussian in place of the delta function.
ax = np.arange(-22, 23)
nx, ny, nz = np.meshgrid(ax, ax, ax, indexing="ij")
nn = np.sqrt(nx**2 + ny**2 + nz**2).ravel()
cz = nz.ravel()[nn > 0]/nn[nn > 0]
nn = nn[nn > 0]
w0 = 12.0
gauss = np.exp(-(nn - w0)**2/2)/sqrt(2*pi)
box_rate = 2*pi*np.sum(2*pi/((2*pi)**3*nn)*(1 - cz**2)*gauss)
continuum_rate = w0/(2*pi)*8*pi/3
close(box_rate, continuum_rate, 1e-5)

# Magnetic plane-wave kernel at one point with kr of order one.
n16, w16 = sphere(16)
point, kt = np.array([[0.7, -0.4, 0.9]]), 2.0
rt = np.linalg.norm(point)
for L in (1, 2, 3):
    left = np.einsum("d,mda,d->ma", w16, vector_harmonics("M", L, n16),
                     np.exp(-1j*kt*n16 @ point[0]))
    right = (4*pi*(-1j)**L*spherical_jn(L, kt*rt)
             * vector_harmonics("M", L, point/rt)[:, 0])
    assert np.allclose(left, right, atol=1e-11)

print("Hydrogen, fixed nucleus, nonrelativistic orbitals, g_s = 2")
show("speed of light", C0, "a.u.")
show("box-mode sum / continuum rate", box_rate/continuum_rate)
for L in (1, 2, 3):
    show(f"factor 8pi(L+1)/(L[(2L+1)!!]^2), L={L}", factor(L))

# Electric multipoles to 1s: total plane-wave rate against the formula.
for L, name in ((1, "2p-1s E1"), (2, "3d-1s E2"), (3, "4f-1s E3")):
    p = Pair(L, 0)
    k, g = p.omega/C0, 2*(2*L + 1)
    S = strength(p, "E", L, term(0), term(L), C0)
    A = formula(L, k, S, g)
    direct = direct_rates(current(p, k, term(0), term(L)), p.omega, C0).mean()
    close(direct, A, 1e-3)   # the formula drops terms of relative order k^2
    show(name + " omega", p.omega, "a.u.")
    show(name + " k", k, "a.u.")
    show(name + " upper weight", g)
    show(name + " S (Y normalization)", S, "a.u.")
    show(name + " S (C normalization)", S*4*pi/(2*L + 1), "a.u.")
    show(name + " rate, formula", A, "a.u.")
    show(name + " rate, formula", A/T_AU, "1/s")
    show(name + " plane-wave/formula - 1", direct/A - 1)

# Error of the long-wavelength form must grow as k^2 when c is reduced.
p = Pair(2, 0)
errors = []
for c in (C0/5, C0/10):
    k = p.omega/c
    S = strength(p, "E", 2, term(0), term(2), c)
    total = direct_rates(current(p, k, term(0), term(2)), p.omega, c).mean()
    errors.append(total/formula(2, k, S, 10) - 1)
assert abs(errors[1]/errors[0] - 4) < 0.1
show("3d-1s error ratio when k doubles", errors[1]/errors[0])

# Exact electric amplitude (charge term plus radial-current term), no spin.
c, L = C0/20, 2
k = p.omega/c
kr = k*p.r
jl, djl = spherical_jn(L, kr), spherical_jn(L, kr, derivative=True)
bracket = (p.omega*(jl + kr*djl) + 0.5*k**2*jl
           * (p.li - p.lf - p.r*(1/p.ni - 1/p.nf)))
yunit = harmonics(L, p.pts)[0]/p.r**L
amp = 4*pi/(k*sqrt(L*(L + 1)))*np.einsum(
    "p,fp,mp,ip->mfi", p.w*bracket, p.low, yunit, p.up, optimize=True)
exact = p.omega/(2*pi*c**3)*np.sum(amp**2)/(2*p.li + 1)
F = current(p, k, term(0), term(2), gs=0.0)
close(channel_rate(F, "E", L, p.omega, c), exact, 1e-8)

# 3d_5/2 - 2p_1/2: only M2 and E3 survive; orbital and spin parts interfere.
p = Pair(2, 1)
k = p.omega/C0
u52, u12, u32 = level(2, 2.5), level(1, 0.5), level(1, 1.5)
F = current(p, k, u12, u52)
each = direct_rates(F, p.omega, C0)
assert np.ptp(each)/each.mean() < 1e-6
S_m2 = strength(p, "M", 2, u12, u52, C0)
S_e3 = strength(p, "E", 3, u12, u52, C0)
A_m2, A_e3 = formula(2, k, S_m2, 6), formula(3, k, S_e3, 6)
close(channel_rate(F, "M", 2, p.omega, C0), A_m2, 1e-4)
close(channel_rate(F, "E", 3, p.omega, C0), A_e3, 1e-4)
close(each.mean(), A_m2 + A_e3, 1e-4)
assert channel_rate(F, "E", 1, p.omega, C0) < 1e-10*A_m2
S_e1 = strength(p, "E", 1, u32, u52, C0)
A_e1 = formula(1, k, S_e1, 6)
F = current(p, k, u32, u52)
close(direct_rates(F, p.omega, C0).mean(), A_e1, 1e-4)
show("3d-2p omega", p.omega, "a.u.")
show("3d-2p k", k, "a.u.")
show("3d5/2-2p1/2 S(M2)", S_m2, "a.u.")
show("3d5/2-2p1/2 S(E3)", S_e3, "a.u.")
show("3d5/2-2p1/2 M2 rate", A_m2/T_AU, "1/s")
show("3d5/2-2p1/2 E3 rate", A_e3/T_AU, "1/s")
show("3d5/2-2p1/2 plane-wave total", each.mean()/T_AU, "1/s")
show("3d5/2-2p3/2 S(E1)", S_e1, "a.u.")
show("3d5/2-2p3/2 E1 rate", A_e1/T_AU, "1/s")

# No interference in the total: all multipoles allowed by 5/2 - 3/2 add up.
c = C0/20
F = current(p, p.omega/c, u32, u52)
total = direct_rates(F, p.omega, c).mean()
parts = sum(channel_rate(F, kind, L, p.omega, c)
            for kind in "EM" for L in range(1, 5))
close(total, parts, 1e-10)

# M1 between the fine-structure levels of 2p.
p = Pair(1, 1)
omega = 1/(32*C0**2)
k = omega/C0
F = current(p, k, u12, u32)
S_m1 = strength(p, "M", 1, u12, u32, C0)
A_m1 = formula(1, k, S_m1, 4)
close(channel_rate(F, "M", 1, omega, C0), A_m1, 1e-5)
show("2p3/2-2p1/2 omega", omega, "a.u.")
show("2p3/2-2p1/2 S(M1), C norm., times 4c^2", S_m1*4*pi/3*4*C0**2)
show("2p3/2-2p1/2 M1 rate", A_m1/T_AU, "1/s")

print("done: every assertion held")
```

It prints:

```
Hydrogen, fixed nucleus, nonrelativistic orbitals, g_s = 2
speed of light: 137.036 a.u.
box-mode sum / continuum rate: 1
factor 8pi(L+1)/(L[(2L+1)!!]^2), L=1: 5.58505
factor 8pi(L+1)/(L[(2L+1)!!]^2), L=2: 0.167552
factor 8pi(L+1)/(L[(2L+1)!!]^2), L=3: 0.00303948
2p-1s E1 omega: 0.375 a.u.
2p-1s E1 k: 0.00273651 a.u.
2p-1s E1 upper weight: 6
2p-1s E1 S (Y normalization): 0.794877 a.u.
2p-1s E1 S (C normalization): 3.32957 a.u.
2p-1s E1 rate, formula: 1.51623e-08 a.u.
2p-1s E1 rate, formula: 6.26832e+08 1/s
2p-1s E1 plane-wave/formula - 1: -1.33126e-05
3d-1s E2 omega: 0.444444 a.u.
3d-1s E2 k: 0.00324327 a.u.
3d-1s E2 upper weight: 10
3d-1s E2 S (Y normalization): 2.39002 a.u.
3d-1s E2 S (C normalization): 6.00677 a.u.
3d-1s E2 rate, formula: 1.43702e-14 a.u.
3d-1s E2 rate, formula: 594.086 1/s
3d-1s E2 plane-wave/formula - 1: -3.55e-05
4f-1s E3 omega: 0.46875 a.u.
4f-1s E3 k: 0.00342063 a.u.
4f-1s E3 upper weight: 14
4f-1s E3 S (Y normalization): 6.32191 a.u.
4f-1s E3 S (C normalization): 11.3491 a.u.
4f-1s E3 rate, formula: 7.52085e-21 a.u.
4f-1s E3 rate, formula: 0.000310922 1/s
4f-1s E3 plane-wave/formula - 1: -5.99055e-05
3d-1s error ratio when k doubles: 3.99223
3d-2p omega: 0.0694444 a.u.
3d-2p k: 0.000506761 a.u.
3d5/2-2p1/2 S(M2): 0.00101899 a.u.
3d5/2-2p1/2 S(E3): 69994.2 a.u.
3d5/2-2p1/2 M2 rate: 3.93157e-05 1/s
3d5/2-2p1/2 E3 rate: 1.2581e-05 1/s
3d5/2-2p1/2 plane-wave total: 5.18964e-05 1/s
3d5/2-2p3/2 S(E1): 12.9164 a.u.
3d5/2-2p3/2 E1 rate: 6.46863e+07 1/s
2p3/2-2p1/2 omega: 1.6641e-06 a.u.
2p3/2-2p1/2 S(M1), C norm., times 4c^2: 1.33333
2p3/2-2p1/2 M1 rate: 4.38037e-13 1/s
done: every assertion held
```
